# Decay of superlattice composition satellites under Gaussian interdiffusion

A superlattice with a period of 5.10 nm is annealed until its composition profile has been broadened by 0.50 nm, about a tenth of the period. The first X-ray satellite keeps 68 % of its intensity, while the fourth keeps 0.23 %. The same broadening acts on both, and the difference comes from an exponent quadratic in the satellite order:

$$R_n=\frac{I_n^{\rm after}}{I_n^{\rm before}}=\exp\!\left(-\frac{4\pi^2n^2s^2}{D^2}\right). \tag{1}$$

Here $D$ is the period, $n\neq0$ the satellite order and $s$ the standard deviation of the Gaussian with which annealing convolves the composition. If a full width at half maximum $w=2\sqrt{2\ln2}\,s$ is inserted for $s$, the exponent is too large by the factor $8\ln2\approx5.5$.

Equation (1) holds for single (kinematic) scattering, identical periods, uniform plane spacing and equal temperatures before and after. It also assumes that nothing outside the whole periods, such as a substrate or an incomplete period, scatters appreciably at the satellite. The numerical output follows the text.

## 1. What a satellite measures

The growth direction is $z$. Cation planes lie at $z_j=jd$, with $N=D/d$ planes per period, and plane $j$ has a fraction $c_j$ of species B in species A. Its mean scattering amplitude per cation, in electrons, is

$$f_j=f_A+\Delta f\,c_j,\qquad \Delta f=f_B-f_A .$$

The example is HfO$_2$/ZrO$_2$ in an idealized cubic fluorite structure along [001], with B = Hf and A = Zr. Two oxygen atoms per cation lie midway between cation planes. With $q$ the scattering vector along $z$, one period scatters with amplitude

$$F(q)=\sum_{j=0}^{N-1}f_je^{-iqjd}+2f_O\sum_{j=0}^{N-1}e^{-iq(j+1/2)d}.$$

Satellites lie at $q=G+k_n$, where $k_n=2\pi n/D$ and $G$ is a multiple of $2\pi/d$. Since $e^{-iGjd}=1$, a uniform set of planes contributes a geometric sum,

$$\sum_{j=0}^{N-1}e^{-ik_njd}=\frac{1-e^{-2\pi in}}{1-e^{-2\pi in/N}}=0,$$

provided $n$ is not a multiple of $N$. The $f_A$ term and the oxygen term therefore vanish, leaving

$$F(G+k_n)=N\Delta f\,c_n,\qquad c_n=\frac1N\sum_{j=0}^{N-1}c_je^{-ik_njd}. \tag{2}$$

All $M$ periods add in phase at this $q$, so the peak intensity is proportional to $M^2N^2|\Delta f|^2|c_n|^2$. In the ratio at fixed $q$, everything except $|c_n|^2$ cancels, including the angular dependence of the form factors.

Random site occupation does not alter this coherent part. Let each plane contain $L$ independently occupied, laterally coherent sites. The Hf fraction in a plane then has mean $c_j$ and variance $c_j(1-c_j)/L$. Fluctuations in different planes are uncorrelated, so

$$\langle|F|^2\rangle=L^2|\Delta f|^2\left[\Big|\sum_jc_je^{-ik_njd}\Big|^2+\frac1L\sum_jc_j(1-c_j)\right],$$

with sums over the whole stack. The second term is diffuse alloy scattering. For 20 periods and a coherent area 100 nm on a side, it is $2.4\times10^{-4}$ of the final fourth-satellite peak, and less for the lower orders. A detector that integrates over a wide angular range collects more of it.

## 2. The Gaussian factor

Let the composition obey Fick's law with a constant interdiffusion coefficient $K$:

$$\frac{\partial c}{\partial t}=K\frac{\partial^2c}{\partial z^2},\qquad c(z,t)=\sum_nc_n(t)e^{ik_nz}.$$

Two derivatives of $e^{ik_nz}$ give $-k_n^2$. Each harmonic therefore evolves separately:

$$\dot c_n=-Kk_n^2c_n,\qquad c_n(t)=c_n(0)e^{-Kk_n^2t}. \tag{3}$$

To see that this is a Gaussian convolution, multiply $c_n$ by the transform of a normalized Gaussian. Completing the square,

$$-\frac{u^2}{2s^2}-iku=-\frac{(u+iks^2)^2}{2s^2}-\frac{k^2s^2}{2},$$

gives

$$\int_{-\infty}^{\infty}\frac{e^{-u^2/2s^2}}{\sqrt{2\pi}\,s}\,e^{-iku}\,du=e^{-k^2s^2/2}. \tag{4}$$

The imaginary shift leaves the integral unchanged because the integrand has no poles and vanishes at large $|{\rm Re}\,u|$. Equations (3) and (4) agree for every $k$ when

$$s^2=2Kt.$$

The amplitude factor is $e^{-k_n^2s^2/2}$. Squaring it gives $e^{-k_n^2s^2}$, which is equation (1).

The initial interfaces need not be sharp. Successive Gaussian factors multiply, so their variances add, and $s$ in (1) is the broadening added between the two measurements. The initial satellite must be present, however, since a ratio with $c_n=0$ is undefined.

Solving (1) for the diffusion coefficient gives

$$K=-\frac{D^2\ln R_n}{8\pi^2n^2t}. \tag{5}$$

Differentiation gives $|\delta K/K|=|\delta R_n/R_n|/|\ln R_n|$. At equal relative error in $R_n$, a strongly attenuated satellite thus determines $K$ better than a weakly attenuated one. The counting noise of its weak final peak can outweigh this advantage, and it is more exposed to the plane-hopping and end corrections of Sections 4 and 7.

## 3. Worked example

Each period has 8 HfO$_2$ and 12 ZrO$_2$ planes with $d=0.255$ nm, so $D=20d=5.10$ nm. There are 20 periods. The broadening is set to $s=0.50$ nm after 3600 s. Atomic numbers 72, 40 and 8 stand in for the form factors of Hf, Zr and O, giving $\Delta f=32$. For the first order,

$$\frac{4\pi^2s^2}{D^2}=\frac{39.48\times0.250}{26.01}=0.3795,\qquad R_1=e^{-0.3795}=0.684.$$

The other exponents are 4, 9 and 16 times larger. Quadrature of the error-function profile and an explicit sum over atomic planes both reproduce the four values of (1) to the printed digits. The table compares them with two diffusion models treated below.

| $n$ | Eq. (1) | Plane hopping | Variable $K$ |
|---|---:|---:|---:|
| 1 | 0.684 | 0.686 | 0.658 |
| 2 | 0.219 | 0.230 | 0.080 |
| 3 | 0.0329 | 0.0420 | 0.117 |
| 4 | 0.00231 | 0.00493 | 0.00016 |

Equation (5) with $n=1$ returns

$$K=\frac{0.3795\times26.01}{8\pi^2\times3600}=3.47\times10^{-5}\ {\rm nm^2/s}=3.47\times10^{-19}\ {\rm cm^2/s}.$$

This follows from the chosen $s$ and time; it is not a measured diffusivity. A 1 % relative error in $R_1$ would change $K$ by $1\,\%/0.3795$, or about 2.6 %.

## 4. Atomic planes and the shape of the kernel

On a lattice, the Gaussian is sampled at $u=md$. Its transform is periodic in $k$ with period $2\pi/d$, and its Fourier coefficients are the samples. A sum of copies of (4), shifted by multiples of $2\pi/d$, has the same period and, up to a common factor, the same coefficients. After normalization,

$$P(k)=\frac{\sum_l\exp[-s^2(k+2\pi l/d)^2/2]}{\sum_l\exp[-s^2(2\pi l/d)^2/2]}.$$

The $l=0$ term in the numerator is the continuum result. For $0<n<N/2$, its largest companion is $l=-1$. Their ratio follows from

$$\left(\frac{2\pi}{d}-k_n\right)^2-k_n^2=\frac{4\pi^2}{d^2}\left(1-\frac{2n}{N}\right)$$

and equals $\exp[-(2\pi^2s^2/d^2)(1-2n/N)]$. For $n=4$ this is about $10^{-20}$, so sampling has no practical effect here. If $s$ were only $d/2$, the fourth-order intensity would exceed the continuum value by 7.7 %.

A different question is whether atomic motion produces a Gaussian kernel at all. Consider exchange between neighbouring planes at rate $\Gamma$:

$$\dot c_j=\Gamma(c_{j+1}+c_{j-1}-2c_j).$$

Steps of $\pm d$ each occur at rate $\Gamma$, so the variance of the displacement is $s^2=2\Gamma d^2t$. Inserting $c_j\propto e^{ikjd}$ gives an amplitude decay rate $2\Gamma(1-\cos kd)$. Doubling it for the intensity and substituting $\Gamma t=s^2/2d^2$,

$$R_n^{\rm hop}=\exp\left[-\frac{2s^2}{d^2}\left(1-\cos\frac{2\pi n}{N}\right)\right]. \tag{6}$$

For small $k_nd$, the expansion $1-\cos x=x^2/2-x^4/24+\dots$ turns the exponent into $-k_n^2s^2(1-k_n^2d^2/12+\dots)$. Equation (1) is thus the long-wavelength limit. At $n=1$ its use underestimates $K$ by 0.8 %. At $n=4$ the hopping intensity is about twice the Gaussian one, because four oscillations share only 20 planes. If nearest-plane exchange is the appropriate model, (6) should replace (1) for high orders.

## 5. Composition-dependent diffusion

Independent decay of the harmonics requires a $K$ that does not depend on composition or position; a change with time alone only replaces $Kt$ by the time integral of $K$. Suppose instead that $K(c)=K_0e^{\alpha\delta c}$, where $\delta c=c-\bar c$ is the deviation from the mean. Then

$$\frac{\partial c}{\partial t}=\frac{\partial}{\partial z}\left(K(c)\frac{\partial c}{\partial z}\right)
=K_0\frac{\partial^2}{\partial z^2}\left(\delta c+\frac{\alpha}{2}\delta c^2+\dots\right),$$

and to quadratic order

$$\dot c_n=-K_0k_n^2\left[c_n+\frac{\alpha}{2}\sum_{m\ne0,n}c_mc_{n-m}\right]. \tag{7}$$

One harmonic can now create or cancel another. The table uses $\alpha=\ln3$, so pure HfO$_2$ has three times the diffusivity of pure ZrO$_2$, with $K_0t=s^2/2$ held fixed. Its fourth-order entry is rounded from 0.000157, obtained on a refined grid; the coarser grid of the printed output gives 0.000154.

The third satellite then retains a larger fraction than the second. Equation (7) accounts for the signs. With the origin at the centre of an HfO$_2$ layer, $c_1$ and $c_2$ are initially positive and $c_3$ is negative. The product $c_1^2$ drives $c_2$ downward, towards zero. Once the harmonics above the third have largely decayed, $2c_1c_2$ also drives $c_3$ downward. Since $c_3$ is negative, this slows the loss of its magnitude.

Using (5) with $n=1$ overestimates $K_0$ by 10 %. The third-order value gives $-\ln0.1172=2.14$ instead of 3.415, and hence a $K$ that is 37 % too low. If ZrO$_2$ is instead three times faster than HfO$_2$, the first order underestimates $K_0$ by about 3 %. Disagreement between orders beyond the measurement error shows that at least one assumption behind (1) has failed, but does not by itself identify which one.

## 6. Strain modulation

Let $\eta$ be the relative difference in plane spacing, HfO$_2$ minus ZrO$_2$, when both share one in-plane lattice constant. For an isotropic layer with lattice mismatch $m$, the in-plane strain difference is $-m$. Zero normal stress gives a normal strain $2\nu m/(1-\nu)$, where $\nu$ is Poisson's ratio. Adding the mismatch itself,

$$\eta=m\frac{1+\nu}{1-\nu}=-0.70\,\%\times\frac{1.30}{0.70}=-1.30\,\%.$$

Plane $j$ is displaced by $u_j$, with

$$u_{j+1}-u_j=\frac{\eta d}{2}(\delta c_j+\delta c_{j+1}).$$

Write $\theta=k_nd$. For one harmonic this reads $u_n(e^{i\theta}-1)=(\eta d/2)c_n(1+e^{i\theta})$, hence

$$u_n=-\frac{i\eta d}{2}\cot\frac{\theta}{2}\,c_n.$$

Now expand $e^{-iqu_j}\approx1-iqu_j$ and keep terms linear in the modulation. The cations add $-iq\bar fu_n$, where $\bar f=f_A+\Delta f\,\bar c$. An oxygen plane moves by the mean of its neighbours, whose harmonic is $u_ne^{i\theta/2}\cos(\theta/2)$. Near the 002 reflection, $G=2\pi/d$, and its phase factor is $e^{-iqd/2}=-e^{-i\theta/2}$. Oxygen therefore enters with the opposite sign:

$$\frac{F}{N}=c_n\left[\Delta f-\frac{q\eta d}{2}\cot\frac{\theta}{2}\left(\bar f-2f_O\cos\frac{\theta}{2}\right)\right]. \tag{8}$$

The bracket does not contain $s$. At this order strain changes the initial and final amplitudes by the same factor, and (1) survives. Uniform plane spacing is sufficient for (1), but not necessary in the limit of weak modulation.

The bracket can still be far from $\Delta f$. Here $\bar f=52.8$, and for $n=+1$ and $-1$ it is about 42 and 23 electrons. The predicted intensity ratio is about 3.4; the full sum for the actual two-level profile gives 3.2. Products such as $\delta c_ju_j$ and $u_j^2$, omitted from (8), mix harmonics and alter the decay. With the same Gaussian broadening, the first-order ratios become 0.696 on the $+$ side and 0.678 on the $-$ side, so $K$ is misjudged by $-4.4$ % and $+2.5$ %. The third order on the $+$ side falls to 0.017, about half the value from (1).

These numbers use the isotropic estimate of $\eta$. Cubic zirconia is elastically anisotropic, and along [001] the factor $2\nu/(1-\nu)=0.86$ is replaced by $2C_{12}/C_{11}$, where $C_{11}$ and $C_{12}$ are elastic constants. Taking this as roughly 0.48, a value typical of yttria-stabilized zirconia, gives $\eta\approx-1.0$ % and reduces the two errors in $K$ to about $-3.3$ % and $+2.1$ %.

At low angle, where $G=0$, the small $q$ reduces the strain term and the error in $K$ from $n=1$ is $-0.2$ %. Multiple scattering is then the greater concern, as Section 8 shows.

## 7. Ends of the stack

Suppose no material crosses either end. If the stack holds a whole number of periods and both ends lie at mid-layer, reflecting the profile there continues the periodic structure, and (1) is unchanged. If the stack begins with a full HfO$_2$ layer and ends with a full ZrO$_2$ layer, its first edge cannot spread outwards.

Let $w$ be the HfO$_2$ thickness and $g=e^{-k_n^2s^2/2}$. In the continuum, integration by parts expresses the composition transform as a sum over edges. Before annealing it is $(M/ik_n)(1-e^{-ik_nw})$. Afterwards every edge except the outermost carries $g$, provided $s$ is small compared with the layer thicknesses:

$$\frac{1}{ik_n}\left[1+(M-1)g-Mge^{-ik_nw}\right]
=\frac{1}{ik_n}\left[Mg(1-e^{-ik_nw})+1-g\right].$$

Dividing by the initial value and using $1/(1-e^{-ix})=\tfrac12[1-i\cot(x/2)]$,

$$R_n^{\rm end}\approx\left|g+\frac{1-g}{2M}\left(1-i\cot\frac{k_nw}{2}\right)\right|^2. \tag{9}$$

The correction is of order $1/M$, but it competes with $g$, which is small for high orders. At $n=4$, $g=0.048$ and $(1-g)/2M=0.024$. Equation (9) gives 0.0052, in agreement with the plane sum and more than twice the value from (1). At $n=1$ the inferred $K$ is about 3 % too low.

Material beyond the whole periods can matter as much, because its scattering does not decay with the satellite. Let a thick ZrO$_2$ crystal continue the planes below an otherwise periodic stack. If an HfO$_2$ layer lies on it and a full oxygen plane caps the stack, the ratio near 002 at $n=4$ becomes 0.0011 instead of 0.0023 (0.0006 without the capping oxygen plane), while $K$ inferred from $n=1$ is only about 2 % too high. With the layer order reversed, so that HfO$_2$ is at the surface, the correction changes sign: the ratio becomes about 0.0049 and $K$ is about 2 % too low.

## 8. Multiple scattering and temperature

For X-rays polarized perpendicular to the plane of incidence, an atomic plane with area $A$ per cation reflects the amplitude $r=-ig_p$, with

$$g_p=\frac{\lambda r_ef}{A\sin\vartheta},\qquad \sin\vartheta=\frac{q\lambda}{4\pi},$$

where $r_e$ is the classical electron radius, $\lambda$ the wavelength, $\vartheta$ the glancing angle and $f$ the plane's amplitude per cation. Summing repeated reflections between a plane and the stack below, whose reflection including the round-trip phase is $X$, gives a geometric series:

$$X'=r+t^2X(1+rX+\dots)=r+\frac{t^2X}{1-rX},\qquad t^2=1-g_p^2.$$

This recursion omits the refraction shift of the peak. For $\lambda=0.154$ nm and unstrained planes, the initial reflectivity is 2.6 % at 002 and 0.17 % at its $+1$ satellite. The resulting error in $K$ is $-0.1$ %, and it stays below 1 % in magnitude when refraction is included.

At low angle the single-scattering reflectivity grows as $1/\sin^2\vartheta$. Moving the first satellite from $q=25.9$ to $1.23$ nm$^{-1}$ multiplies 0.1675 % by 441, giving roughly 74 %. A single-scattering treatment is then unjustified for this stack. With repeated reflection and refraction both included but absorption neglected, the peak reflectivity of the free-standing stack is 48 % before annealing and 37 % after it, so (5) would give a $K$ about 32 % too low. A substrate with the electron density of silicon shifts this error by about 2 points in either direction, depending on the layer order. Absorption matters at this glancing angle: with imaginary scattering amplitudes of roughly 5 electrons for Hf and 2.2 for Zr, the reflectivities drop to about 33 % and 25 % when HfO$_2$ is at the surface, and $K$ is about 28 % too low; with ZrO$_2$ at the surface they are about 29 % and 22 %, and $K$ is about 22 % too low. Lowering the real Hf amplitude by 6 electrons, a rough allowance for the nearby L absorption edge, gives about 24 % and 18 % with HfO$_2$ at the surface, leaving $K$ about 21 % too low, and about 21 % and 15 % with ZrO$_2$ at the surface, leaving it about 14 % too low. A dynamical calculation is required.

Temperature matters when a hot film is compared with its cold initial state. For Gaussian thermal displacements with the same $\langle u^2\rangle$ for all atoms, (4) gives an amplitude factor $e^{-q^2\langle u^2\rangle/2}$, so the measured ratio is

$$R_n^{\rm app}=R_n\exp[-q^2(\langle u^2\rangle_{\rm hot}-\langle u^2\rangle_{\rm cold})].$$

Taking $\langle u^2\rangle=5.0\times10^{-5}$ nm$^2$ at 300 K and classical scaling with temperature gives $2.17\times10^{-4}$ nm$^2$ at 1300 K. The apparent $R_1$ falls from 0.684 to 0.612, and the inferred $K$ is 29 % too high. Including zero-point motion in a Debye model lowers this error to 25–28 % for Debye temperatures between 700 and 300 K. The result is also sensitive to the assumption of equal displacements, because the satellite comes from the difference between the Hf and Zr amplitudes. If $\langle u^2\rangle$ is 5 % below the stated values for Hf and 5 % above them for Zr, the classical error is 24 %; with the two exchanged it is 35 %. Measuring both states at one temperature removes this factor if annealing leaves the vibrations unchanged.

## 9. Relation to real films

The spacing, mismatch, Poisson ratio and thermal displacement are rough values for fluorite-type HfO$_2$ and ZrO$_2$. Pure bulk HfO$_2$ and ZrO$_2$ are monoclinic at room temperature, and thin films can contain several phases, so the cubic stack is an idealization. A phase change during annealing would alter the structure factors and invalidate the ratio. Grain boundaries would make diffusion laterally non-uniform; neither effect is sized here. Near 002, the largest error computed for $K$ inferred from $n=1$ comes from the hot-to-cold comparison, 29 % with classical scaling and equal displacements, followed by the assumed threefold variation of diffusivity with HfO$_2$ the faster, 10 %. Higher orders can rank differently, as the third order in Section 5 shows. For films near these parameters, measurements near 002 at one temperature, with several orders compared, provide the more secure use of (5).

## Calculated quantities

```
Cation-plane spacing d: 0.255 nm
HfO2 / ZrO2 planes per period: 8 / 12
Period D: 5.10 nm; number of periods: 20
Broadening s: 0.50 nm; anneal time: 3600 s
Atomic numbers Hf, Zr, O: 72, 40, 8
Initial |c_n|^2, n=1..4: 0.0924 0.009045 0.004191 0.006545
Final |c_n|^2, n=1..4: 0.06323 0.001983 0.0001378 1.511e-05
Exponent -ln R_n, n=1..4: 0.3795 1.518 3.415 6.071
Formula R_n, n=1..4: 0.6842 0.2192 0.03287 0.002308
Quadrature R_n, n=1..4: 0.6842 0.2192 0.03287 0.002308
Atomic-plane sum R_n, n=1..4: 0.6842 0.2192 0.03287 0.002308
Interdiffusion coefficient K: 3.472e-05 nm^2/s
The same K: 3.472e-19 cm^2/s
Leading alias at n=4, relative amplitude: 1.7e-20
Intensity excess for s=d/2, n=4: 7.71 %
Hopping R_n, n=1..4: 0.6864 0.2303 0.04202 0.004926
  error in K inferred from n=1: -0.82 %
Lattice mismatch: -0.70 %; Poisson: 0.30
Spacing difference eta: -1.30 %
Initial intensity ratio of +1 to -1 at 002: 3.192
Strained R_n, 002 +n side, n=1..4: 0.6956 0.2526 0.01741 0.002693
  error in K inferred from n=1: -4.36 %
Strained R_n, 002 -n side, n=1..4: 0.6778 0.1783 0.03795 0.001772
  error in K inferred from n=1: +2.48 %
Strained R_n, low angle, n=1..4: 0.6847 0.2228 0.03152 0.00241
  error in K inferred from n=1: -0.17 %
K(HfO2)/K(ZrO2) in variable-K model: 3.0
Variable-K R_n, n=1..4: 0.658 0.07987 0.1172 0.0001541
  error in K inferred from n=1: +10.29 %
R_n, stack ending at interfaces, n=1..4: 0.6914 0.2322 0.04151 0.005221
  error in K inferred from n=1: -2.75 %
R_n, stack ending at mid-layer, n=1..4: 0.6842 0.2192 0.03287 0.002308
X-ray wavelength: 0.154 nm
Initial 002 peak reflectivity: 2.600 %
Initial +1 satellite reflectivity: 0.1675 %
Multiple-scattering R_n, n=1..4: 0.6845 0.2192 0.03287 0.002308
  error in K inferred from n=1: -0.09 %
Cold, hot temperatures: 300, 1300 K
Cold, hot <u^2>: 5.00e-05, 2.17e-04 nm^2
Hot-to-cold apparent R_n, n=1..4: 0.612 0.1939 0.02876 0.001995
  error in K inferred from n=1: +29.40 %
Lateral coherent size: 100 nm
Diffuse/satellite peak ratio, n=1..4: 5.619e-08 1.792e-06 2.579e-05 0.0002352
```
